## Appendix: Gaussian trap distribution and its effective depth

### Model, conventions and result

An insulating film of thickness $L$ and permittivity $\varepsilon$ carries an electron current of density $J$ between an injecting contact at $x=0$ and a collecting contact at $x=L$. $J$, the field $F$ and the voltage $V$ are magnitudes, and $q>0$. Traps are neutral when empty and hold one electron each, without a degeneracy factor. Their density per unit energy is a Gaussian of total density $H_t$, width $\sigma$ and centre $E_0=E_c-E_t$. Free electrons are nondegenerate, with mobility $\mu$ and density $n=N_c\,e^{-(E_c-E_F)/kT}$, where $E_F$ is the local quasi-Fermi level. Put

$$z=\frac{E_F-E_0}{kT},\qquad \tau=\frac{\sigma^2}{(kT)^2},\qquad n_t=H_t\,G(z,\tau),$$

$$G=\int_{-\infty}^{\infty}\frac{e^{-y^2/2\tau}}{\sqrt{2\pi\tau}}\,\frac{dy}{1+e^{y-z}} .$$

Transport is by drift, and the trapped charge is taken as the whole space charge:

$$J=q\mu nF,\qquad \frac{dF}{dx}=\frac{q n_t}{\varepsilon},\qquad F(0)=0 .$$

The result has three parts.

1. As $E_F$ falls far below $E_0-\sigma^2/kT$, the ratio $n/n_t$ tends to
$$\theta=\frac{N_c}{H_t}\exp\!\left(-\frac{E_t}{kT}-\frac{\sigma^2}{2k^2T^2}\right),$$
which is the ratio for a single level at the effective depth $E_t+\sigma^2/(2kT)$.
2. When this holds at the collecting contact and through most of the film, $J=\tfrac98\,\varepsilon\mu\theta V^2/L^3$.
3. At higher current the slope $S=d\ln J/d\ln V$ rises from 2, and $V$ approaches $V_f=qH_tL^2/(2\varepsilon)$.

### Route A: completing the square, with the field as variable

**Occupation.** Write the Fermi function as $e^{z-y}/(1+e^{z-y})$. The exponent of the Gaussian times $e^{z-y}$ is

$$-\frac{y^2}{2\tau}+z-y=-\frac{(y+\tau)^2}{2\tau}+z+\frac{\tau}{2}.$$

Hence $G=e^{z+\tau/2}H$, where

$$H=\int_{-\infty}^{\infty}\frac{e^{-(y+\tau)^2/2\tau}}{\sqrt{2\pi\tau}}\,\frac{dy}{1+e^{z-y}} .$$

The weight is centred at $y=-\tau$, that is, at the energy $E_0-\sigma^2/kT$. For $z+\tau\to-\infty$ the last factor tends to 1 under the weight, so $H\to1$. At $z=-\tau$ that factor minus $\tfrac12$ is odd about the centre of the weight, so $H=\tfrac12$. Since $n=N_c\,e^{-E_t/kT+z}$, division gives $n/n_t=\theta/H$. This proves part 1 and shows that at $E_F=E_0-\sigma^2/kT$ the trapped density is half its dilute value.

**Current and voltage.** Let $y$ now denote $1/n$, with value $Y$ at $x=L$. Then $F=Jy/(q\mu)$, and Poisson's equation gives $dx=\varepsilon J\,dy/(q^2\mu n_t)$. With

$$A=\int_0^Y\frac{dy}{n_t},\qquad B=\int_0^Y\frac{y\,dy}{n_t},$$

integration of $dx$ and of $F\,dx$ yields

$$J=\frac{q^2\mu L}{\varepsilon A},\qquad V=\frac{qL^2}{\varepsilon}\,\frac{B}{A^2}.$$

At low current $Y$ is large. Both integrals are then governed by large $y$, where $1/n_t\to\theta y$, so $A\to\theta Y^2/2$ and $B\to\theta Y^3/3$. Eliminating $Y$ gives part 2. The filled layer at the injecting contact drops out because its contributions to $A$ and $B$ stay finite while the integrals grow.

**Slope.** From $dA/dY=1/n_t(Y)$ and $dB/dY=Y/n_t(Y)$,

$$S=\frac{1}{2-YA/B}=\frac{1}{2-1/m},\qquad m=\frac{B}{YA}.$$

Here $m$ is the mean of $t=y/Y$ on $0<t<1$ with weight $1/n_t$. Let $p=d\ln n_t/d\ln n=\partial\ln G/\partial z$. Differentiating the weight gives $dm/d\ln Y=\mathrm{cov}(t,p)$. The Gaussian and the Fermi function are log-concave, and by Prékopa's theorem so is their convolution $G$. Therefore $p$ does not increase with $n$, so it does not decrease with $t$, and the covariance is not negative. Raising $J$ lowers $A$ and $Y$, so $m$ moves down from $2/3$ and $S$ moves up from 2. For $Y\to0$ all traps are full: $A\to Y/H_t$, $B\to Y^2/(2H_t)$ and $m\to\tfrac12$. Then $S$ grows without bound and $V\to V_f$, which is part 3.

### Route B: diffusion in the trap width, with one profile for all thicknesses

**Occupation.** As a convolution with a Gaussian of variance $\tau$, $G$ obeys

$$\frac{\partial G}{\partial\tau}=\frac12\frac{\partial^2G}{\partial z^2},\qquad G(z,0)=\frac{1}{1+e^{-z}} .$$

Broadening the level thus acts as diffusion along the Fermi-level axis. Substituting $G=e^{z+\tau/2}H$ gives

$$\frac{\partial H}{\partial\tau}=\frac{\partial H}{\partial z}+\frac12\frac{\partial^2H}{\partial z^2},\qquad H(z,0)=\frac{1}{1+e^{z}} .$$

The initial profile is a step from 1 to 0. It drifts toward lower $z$ at unit speed while it spreads. In the moving coordinate $z+\tau$ pure diffusion remains, which preserves the oddness of $H-\tfrac12$ and the limit $H\to1$ on the far low side. The midpoint has reached $z=-\tau$, or $E_F=E_0-\sigma^2/kT$. Below the front $n_t\to H_t\,e^{z+\tau/2}$, and division of $n$ by this density gives $\theta$.

The equation also fixes the sign of $w=\partial^2\ln G/\partial z^2$. With $u=\ln G$,

$$\frac{\partial w}{\partial\tau}=\frac12\frac{\partial^2w}{\partial z^2}+\frac{\partial u}{\partial z}\frac{\partial w}{\partial z}+w^2 .$$

At $\tau=0$, $w=-G(1-G)<0$. The first two derivatives of the initial $G$ are bounded in magnitude by $G$ itself, and convolution preserves this, so $\partial u/\partial z$ and $w$ are bounded. The maximum principle then keeps $w\le0$, and $p=\partial u/\partial z$ does not increase with $n$.

**Square law.** Where $n_t=n/\theta$, Poisson's equation reads $F\,dF/dx=J/(\varepsilon\mu\theta)$. Far from the injecting contact $F\to\sqrt{2Jx/(\varepsilon\mu\theta)}$, and

$$V=\frac23\sqrt{\frac{2J}{\varepsilon\mu\theta}}\;L^{3/2},$$

which is part 2 after squaring.

**Slope.** No condition is imposed on the field at the collecting contact, so at fixed $J$ one profile $F(x)$ serves every thickness. In the variable $1/n=q\mu F/J$ Poisson's equation contains $x$ and $J$ through $x/J$ alone. Hence $J/L$ is a function of $V/L^2$. Changing $L$ at fixed $J$, where $dV/dL=F(L)$, gives

$$0=1+S(r-2),\qquad r=\frac{L\,F(L)}{V},\qquad S=\frac{1}{2-r}.$$

Let $b=d\ln F/d\ln x$ and $F'=dF/dx$. Because $n_t$ depends on $x$ through $n\propto1/F$, $d(F/F')/dx=1+p$. Integrating, $1/b$ equals 1 plus the mean of $p$ over the interval from 0 to $x$. Integrating $d(xF)/dx=F(1+b)$ shows that $r$ equals 1 plus the $F$-weighted mean of $b$.

Along $x$ the density $n$ falls, $p$ does not decrease, $b$ does not increase, and neither does $r$. A larger $J$ at fixed $L$ means a smaller $x/J$, so $r$ moves from $3/2$ toward 2 and $S$ rises from 2. In the limit $r=2$ the field is linear, $F=qH_tx/\varepsilon$, and its integral is $V_f$.

### A model memory oxide

Take a model film with $L=$ 1000 nm at 500 K and these assumed parameters: $\sigma=$ 0.1 eV, $E_t=$ 0.8 eV, $H_t=$ 5 × 10¹⁷ cm$^{-3}$, $N_c=$ 10¹⁹ cm$^{-3}$ and relative permittivity 20. The effective depth is 0.916 eV, $\theta=$ 1.17 × 10⁻⁸, and $V_f=$ 226 V. The front lies 0.232 eV below the trap centre. Evaluating $A$ and $B$ numerically gives:

| $E_F-E_0$ at $x=L$ (eV) | $V$ (V) | $S$ |
|---|---|---|
| −0.432 | 0.357 | 2.07 |
| −0.332 | 2.81 | 2.22 |
| −0.232 | 15.9 | 2.56 |
| 0 | 150 | 6.32 |
| 0.200 | 221 | 54.8 |

The third row is the front itself, where the slope already exceeds 2. The last voltage is within a tenth of $V_f$.

For constant $N_c$, the slope of $-\ln\theta$ against $1/kT$ is $E_t+\sigma^2/kT$, here 1.03 eV. It exceeds the effective depth by $\sigma^2/(2kT)$, because the effective depth itself depends on temperature.

### What each route assumes

**Both routes** assume local equilibrium between band and traps, uniform material, a mobility and trap occupation independent of field, an injecting contact with $F(0)=0$, and the neglect of diffusion current and of free charge.

- *Diffusion current.* In the square-law profile $n\propto x^{-1/2}$ and $F(L)/V=3/(2L)$. With the Einstein relation, the ratio of diffusion to drift current at $x=L$ is $kT/(3qV)$, which is 0.0403 at the first voltage of the table.
- *Free charge.* Replacing $n_t$ by $n+n_t$ in $A$ and $B$ leaves the formula for $S$ unchanged. In the last row it gives $S=$ 53.9. Once $n\gg H_t$ throughout the film, $1/(n+n_t)\to y$ and $S$ returns to 2, which ends the rise.

**Route A** further uses the monotonic growth of $F$, which makes $1/n$ a valid integration variable, and Prékopa's theorem for log-concave functions.

**Route B** further uses the diffusion equation obeyed by a Gaussian convolution, the maximum principle with bounded coefficients, and the absence of a field condition at the collecting contact, which lets one profile represent all thicknesses.